# Why Hydrogen Can Clear a Silicon Dangling-Bond Level from the Gap: verification in Python

```python
"""
Result under test: hydrogen removes a dangling-bond level from the gap of a
semi-infinite chain of two-hybrid atoms when
    V^2 >= max[(t2 - s)(g - eh), (t2 + s)(g + eh)],   |s| < t2.
Symbols (energies in eV, zero at midgap):
    t1  coupling of the two hybrids on one atom
    t2  coupling of two hybrids along a bond, t2 > t1
    g   half the band gap, g = t2 - t1; band edges at -g and +g
    eh  hydrogen orbital energy;  V  hydrogen to dangling-hybrid coupling
    s   energy shift of the dangling hybrid
The two-orbital model keeps only the dangling hybrid and hydrogen.
The reference side of the tests is diagonalization of long finite chains.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq


def chain(V, eh, t1, t2, s=0.0, cells=1500):
    """Hydrogen, dangling hybrid, then the host; the far end has no edge state."""
    diagonal = np.zeros(2 * cells + 2)
    diagonal[0], diagonal[1] = eh, s
    coupling = np.empty(2 * cells + 1)
    coupling[0] = -V
    coupling[1::2] = -t1
    coupling[2::2] = -t2
    return diagonal, coupling


def levels_in_gap(diagonal, coupling, g):
    return eigh_tridiagonal(diagonal, coupling, eigvals_only=True,
                            select='v', select_range=(-g, g))


def end_green(x, t1, t2):
    """Green function of the unshifted dangling hybrid, x inside the gap."""
    root = (x**2 - (t2 - t1)**2) * (x**2 - (t2 + t1)**2)
    return (x**2 + t2**2 - t1**2 + np.sqrt(max(root, 0.0))) / (2 * x * t2**2)


def threshold(t2, g, eh, s=0.0):
    return np.sqrt(max((t2 - s) * (g - eh), (t2 + s) * (g + eh)))


# Model parameters: the gap is that of silicon, the other values are illustrative
g, t2, eh, V = 0.56, 4.0, -2.0, 4.0
t1 = t2 - g

# Two-orbital criterion against direct 2x2 diagonalization
rng = np.random.default_rng(1)
seen = set()
for _ in range(2000):
    ed_r, eh_r, V_r = rng.uniform(-g, g), rng.uniform(-5, 5), rng.uniform(0, 5)
    low, high = np.linalg.eigvalsh([[ed_r, -V_r], [-V_r, eh_r]])
    cleared = low < -g and high > g
    predicted = V_r**2 > max((g - ed_r) * (g - eh_r), (g + ed_r) * (g + eh_r))
    assert cleared == predicted
    seen.add(bool(cleared))
assert seen == {True, False}

# Bare host: midgap level, its weight, and the Green function as a spectral sum
cells = 1000
diag, coup = chain(0.0, eh, t1, t2, cells=cells)
energy, vectors = eigh_tridiagonal(diag[1:], coup[1:])
weight = vectors[0]**2
in_gap = np.abs(energy) < g
assert in_gap.sum() == 1 and abs(energy[in_gap][0]) < 1e-8
Z = weight[in_gap][0]
assert abs(Z - (1 - (t1 / t2)**2)) < 1e-8
for x in (-0.4, 0.1, 0.3):
    assert abs(np.sum(weight / (x - energy)) - end_green(x, t1, t2)) < 1e-7
part_gap = Z / g
valence, conduction = energy <= -g, energy >= g
part_val = np.sum(weight[valence] / (g - energy[valence]))
part_con = np.sum(weight[conduction] / (g - energy[conduction]))
# A finite chain samples the band edge with an error of order 1/cells
assert abs(part_gap + part_val + part_con - 1 / t2) < 5e-3

# Threshold against diagonalization, for varied hosts, hydrogen levels and shifts
cases = [(4.0, 0.56, -2.0, 0.0), (4.0, 0.56, 0.3, 0.0), (4.0, 0.56, 2.0, 0.0),
         (4.0, 0.56, -2.0, 0.5), (4.0, 0.56, -2.0, -0.5), (3.0, 0.56, -2.0, 0.0),
         (5.0, 0.56, -2.0, 0.0), (6.56, 0.56, -2.0, 0.0), (4.0, 1.5, -1.0, 0.7)]
for t2_c, g_c, eh_c, s_c in cases:
    V_c = threshold(t2_c, g_c, eh_c, s_c)
    below = levels_in_gap(*chain(0.97 * V_c, eh_c, t2_c - g_c, t2_c, s_c), g_c)
    above = levels_in_gap(*chain(1.03 * V_c, eh_c, t2_c - g_c, t2_c, s_c), g_c)
    assert len(below) >= 1 and len(above) == 0, (t2_c, g_c, eh_c, s_c)

V_two = np.sqrt(g * (g - eh))
V_chain = threshold(t2, g, eh)
V_weight_only = V_two / np.sqrt(Z)

# Path of the gap level as the coupling grows
path = []
for V_p in (1.0, 2.0, 3.0, 4.0):
    upper = np.linalg.eigvalsh([[0.0, -V_p], [-V_p, eh]])[1]
    found = levels_in_gap(*chain(V_p, eh, t1, t2), g)
    if V_p < V_chain:
        root = brentq(lambda x: x - eh - V_p**2 * end_green(x, t1, t2), 1e-9, g)
        assert len(found) == 1 and abs(found[0] - root) < 1e-6
        path.append((V_p, upper, f"{found[0]:.4f} eV"))
    else:
        assert len(found) == 0
        path.append((V_p, upper, "none in gap"))

# Where the bonding and antibonding orbitals go at the working coupling
pair_energy, pair_vectors = np.linalg.eigh([[eh, -V], [-V, 0.0]])
full_energy, full_vectors = eigh_tridiagonal(*chain(V, eh, t1, t2, cells=cells))
below_gap = full_energy < -g
assert below_gap.sum() == cells + 1          # half of all states
outside = np.sum(np.abs(full_energy) > t1 + t2)
assert outside == 0                         # no sharp level outside the bands
share = (pair_vectors.T @ full_vectors[:2])**2
bond_in_valence = share[0, below_gap].sum()
anti_in_conduction = share[1, ~below_gap].sum()
spread = np.sqrt(share @ full_energy**2 - (share @ full_energy)**2)
assert np.allclose(spread, t1 * np.abs(pair_vectors[1]), atol=1e-8)
assert bond_in_valence > 0.8 and anti_in_conduction > 0.65

# Counterexample: a weak back bond keeps a level in the gap at any coupling
weak = 1.0
diag, coup = chain(V, eh, t1, t2)
coup[2] = -weak
weak_levels = levels_in_gap(diag, coup, g)
assert len(weak_levels) >= 1
coup[0] = -400.0
limit_levels = levels_in_gap(diag, coup, g)
removed_levels = levels_in_gap(diag[2:], coup[2:], g)
assert len(limit_levels) == len(removed_levels) == 2
assert np.allclose(limit_levels, removed_levels, atol=1e-3)
weak_limit = np.sqrt(t2 * g)
for factor, number in ((0.97, 2), (1.03, 0)):
    coup[2] = -factor * weak_limit
    assert len(levels_in_gap(diag[2:], coup[2:], g)) == number

# Largest gap cleared by the same coupling, hydrogen level and bond coupling
g_max = V**2 / t2 + eh
for g_try, number in ((0.95 * g_max, 0), (1.05 * g_max, 1)):
    assert len(levels_in_gap(*chain(V, eh, t2 - g_try, t2), g_try)) == number

# Neglected overlap of hydrogen with the dangling hybrid
overlap = 0.4
V_overlap = V_chain - g * overlap
for factor, number in ((0.95, 1), (1.05, 0)):
    diag, coup = chain(factor * V_overlap, eh, t1, t2, cells=300)
    hamiltonian = np.diag(diag) + np.diag(coup, 1) + np.diag(coup, -1)
    metric = np.eye(len(diag))
    metric[0, 1] = metric[1, 0] = overlap
    values = eigh(hamiltonian, metric, eigvals_only=True)
    assert np.sum(np.abs(values) < g) == number

# Other neglected effects, from rough inputs
shift = 0.5                                  # eV, in the hybrid energy; the gap level moves less
V_shift = max(threshold(t2, g, eh, shift), threshold(t2, g, eh, -shift))
bond_nm, quantum_eV = 0.15, 0.25             # Si-H length and stretch quantum
mass_h = const.m_p + const.m_e
mass_si = 28 * const.atomic_mass
reduced = mass_h * mass_si / (mass_h + mass_si)
omega = quantum_eV * const.e / const.hbar
stretch_nm = np.sqrt(const.hbar / (2 * reduced * omega)) * 1e9
V_stretched = V / (1 + stretch_nm / bond_nm)**2   # inverse-square coupling
stretch_limit_nm = bond_nm * (np.sqrt(V / V_chain) - 1)
field_MV_cm, temperature = 1.0, 400.0
field_eV = field_MV_cm * 0.1 * bond_nm
thermal_eV = const.k * temperature / const.e
t1_wide = 12.0 / 2                           # valence width is 2*t1
V_wide = threshold(t1_wide + g, g, eh)

print(f"band gap 2g = {2*g:.2f} eV; half gap g = {g:.2f} eV")
print(f"t1 = {t1:.2f} eV; t2 = {t2:.2f} eV; valence width = {2*t1:.2f} eV")
print(f"hydrogen level eh = {eh:.2f} eV; coupling V = {V:.2f} eV")
print(f"dangling-state weight on end hybrid Z = {Z:.4f}")
print(f"G(Ec), dangling part = {part_gap:.3f} 1/eV")
print(f"G(Ec), valence part = {part_val:.3f} 1/eV")
print(f"G(Ec), conduction part, finite chain = {part_con:.3f} 1/eV")
print(f"G(Ec), formula 1/t2 = {1/t2:.3f} 1/eV")
print(f"threshold V, two orbitals = {V_two:.3f} eV")
print(f"threshold V, two levels with weight Z = {V_weight_only:.3f} eV")
print(f"threshold V, full chain = {V_chain:.3f} eV")
print(f"ratio of V^2 thresholds, chain/two-orbital = {(V_chain/V_two)**2:.3f}")
for V_p, upper, text in path:
    print(f"V = {V_p:.1f} eV: two-orbital E+ = {upper:.4f} eV; chain: {text}")
print(f"two-orbital bonding energy at V=4 = {pair_energy[0]:.3f} eV")
print(f"two-orbital antibonding energy at V=4 = {pair_energy[1]:.3f} eV")
print(f"bonding orbital share in valence band = {bond_in_valence:.3f}")
print(f"antibonding share in conduction band = {anti_in_conduction:.3f}")
print(f"rms energy spread, bonding = {spread[0]:.3f} eV")
print(f"rms energy spread, antibonding = {spread[1]:.3f} eV")
print(f"discrete levels outside the bands at V=4: {outside}")
print(f"states below gap: {below_gap.sum()} of {len(full_energy)}")
print(f"weak back bond = {weak:.2f} eV; gap levels at V=4 (eV):",
      ", ".join(f"{x:.4f}" for x in weak_levels))
print("same, V = 400 eV, limit test (eV):",
      ", ".join(f"{x:.4f}" for x in limit_levels))
print("same host with end hybrid removed (eV):",
      ", ".join(f"{x:.4f}" for x in removed_levels))
print(f"least back bond without such levels, end hybrid removed = {weak_limit:.3f} eV")
print(f"largest full gap cleared at V=4, t2=4 = {2*g_max:.2f} eV")
print(f"overlap {overlap:.1f}: threshold V = {V_overlap:.3f} eV")
print(f"end-hybrid energy shift up to {shift:.1f} eV: worst threshold V = {V_shift:.3f} eV")
print(f"Si-H length = {bond_nm:.2f} nm; stretch quantum = {quantum_eV:.2f} eV")
print(f"zero-point rms stretch = {stretch_nm:.4f} nm")
print(f"V at that stretch = {V_stretched:.3f} eV")
print(f"stretch that brings V to threshold = {stretch_limit_nm:.4f} nm")
print(f"field {field_MV_cm:.1f} MV/cm: drop along bond = {field_eV:.4f} eV")
print(f"thermal energy at {temperature:.0f} K = {thermal_eV:.4f} eV")
for t2_v in (3.0, 5.0):
    print(f"t2 = {t2_v:.1f} eV, same gap: threshold V = "
          f"{threshold(t2_v, g, eh):.3f} eV")
print(f"valence width {2*t1_wide:.0f} eV, t2 = {t1_wide+g:.2f} eV: "
      f"threshold V = {V_wide:.3f} eV")
print("OK")
```

Running it gives:

```
band gap 2g = 1.12 eV; half gap g = 0.56 eV
t1 = 3.44 eV; t2 = 4.00 eV; valence width = 6.88 eV
hydrogen level eh = -2.00 eV; coupling V = 4.00 eV
dangling-state weight on end hybrid Z = 0.2604
G(Ec), dangling part = 0.465 1/eV
G(Ec), valence part = 0.112 1/eV
G(Ec), conduction part, finite chain = -0.326 1/eV
G(Ec), formula 1/t2 = 0.250 1/eV
threshold V, two orbitals = 1.197 eV
threshold V, two levels with weight Z = 2.346 eV
threshold V, full chain = 3.200 eV
ratio of V^2 thresholds, chain/two-orbital = 7.143
V = 1.0 eV: two-orbital E+ = 0.4142 eV; chain: 0.1215 eV
V = 2.0 eV: two-orbital E+ = 1.2361 eV; chain: 0.3847 eV
V = 3.0 eV: two-orbital E+ = 2.1623 eV; chain: 0.5548 eV
V = 4.0 eV: two-orbital E+ = 3.1231 eV; chain: none in gap
two-orbital bonding energy at V=4 = -5.123 eV
two-orbital antibonding energy at V=4 = 3.123 eV
bonding orbital share in valence band = 0.974
antibonding share in conduction band = 0.910
rms energy spread, bonding = 2.117 eV
rms energy spread, antibonding = 2.711 eV
discrete levels outside the bands at V=4: 0
states below gap: 1001 of 2002
weak back bond = 1.00 eV; gap levels at V=4 (eV): 0.1455
same, V = 400 eV, limit test (eV): -0.4595, 0.4594
same host with end hybrid removed (eV): -0.4594, 0.4594
least back bond without such levels, end hybrid removed = 1.497 eV
largest full gap cleared at V=4, t2=4 = 4.00 eV
overlap 0.4: threshold V = 2.976 eV
end-hybrid energy shift up to 0.5 eV: worst threshold V = 3.394 eV
Si-H length = 0.15 nm; stretch quantum = 0.25 eV
zero-point rms stretch = 0.0093 nm
V at that stretch = 3.548 eV
stretch that brings V to threshold = 0.0177 nm
field 1.0 MV/cm: drop along bond = 0.0150 eV
thermal energy at 400 K = 0.0345 eV
t2 = 3.0 eV, same gap: threshold V = 2.771 eV
t2 = 5.0 eV, same gap: threshold V = 3.578 eV
valence width 12 eV, t2 = 6.56 eV: threshold V = 4.098 eV
OK
```
